# Fidelity of Single-Click Spin Entanglement at Low Detection Efficiency: a program that tests the result

```python
"""Single-click entanglement of two spins.

Result under test: with bright population alpha and photon detection
probability eta, a single threshold-detector click heralds a Bell state with
fidelity (1-alpha)/(1-alpha*eta/2), which tends to 1-alpha for small eta.
B = bright spin state (emits one photon), D = dark spin state (emits none).
Spin basis order: BB, BD, DB, DD.  Times are in ns, angular rates in rad/ns.
Device parameters are rough values in the regime of silicon T centres.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.special import erf

# ---------- optical circuit built from its definition ----------
lower = np.diag(np.sqrt([1.0, 2.0]), 1)      # annihilation, 0 to 2 photons
raise_ = lower.T
splitter = expm(np.pi / 4 * (np.kron(raise_, lower) - np.kron(lower, raise_)))


def loss_operators(eta):
    """Kraus operators of loss for an arm holding at most one photon."""
    keep = np.diag([1.0, np.sqrt(eta), eta])
    lose = np.zeros((3, 3))
    lose[0, 1] = np.sqrt(1 - eta)
    return keep, lose


def herald(node1, node2, eta1, eta2, phase=0.0, stray=0.0, port=0,
           resolving=False):
    """Unnormalized spin state after a click at one port and none at the other.

    Each node is a pair (amplitude of B, amplitude of D).
    """
    psi = np.zeros((2, 2, 3, 3), complex)
    for s1 in (0, 1):
        for s2 in (0, 1):
            factor = np.exp(1j * phase) if s2 == 0 else 1.0
            psi[s1, s2, 1 - s1, 1 - s2] = node1[s1] * node2[s2] * factor
    silent = np.array([1 - stray, 0.0, 0.0])
    click = np.array([0.0, 1.0, 0.0]) if resolving else 1 - silent
    weight = np.outer(click, silent) if port == 0 else np.outer(silent, click)
    rho = np.zeros((4, 4), complex)
    for k1 in loss_operators(eta1):
        for k2 in loss_operators(eta2):
            out = np.einsum('ai,bj,stij->stab', k1, k2, psi).reshape(4, 9)
            out = out @ splitter.T
            rho += (out * weight.reshape(9)) @ out.conj().T
    return rho


def bell_fidelity(rho, sign=1):
    bell = np.array([0, 1, sign, 0]) / np.sqrt(2)
    return float((bell @ rho @ bell).real / np.trace(rho).real)


def pure_node(alpha):
    return np.sqrt(alpha), np.sqrt(1 - alpha)


for a in (0.05, 0.3, 0.5, 0.8):
    node = pure_node(a)
    for e in (1e-4, 0.2, 0.7, 1.0):
        total = 0.0
        for port, sign in ((0, 1), (1, -1)):
            rho = herald(node, node, e, e, port=port)
            total += np.trace(rho).real
            assert abs(bell_fidelity(rho, sign)
                       - (1 - a) / (1 - a * e / 2)) < 1e-10
            rho_n = herald(node, node, e, e, port=port, resolving=True)
            assert abs(bell_fidelity(rho_n, sign)
                       - (1 - a) / (1 - a * e)) < 1e-10
        assert abs(total - (1 - (1 - a * e) ** 2)) < 1e-12
    # limiting density matrix; remaining difference is of order eta
    rho = herald(node, node, 1e-6, 1e-6)
    limit = np.zeros((4, 4))
    limit[0, 0] = a
    limit[1:3, 1:3] = (1 - a) / 2
    assert np.max(abs(rho / np.trace(rho) - limit)) < 2e-6

# ---------- example parameters (rough or chosen round values) ----------
alpha = 0.05
photon_energy_ev = 0.935
lifetime = 200.0
collection = 0.02            # detection probability without time gate
pulse_sigma = 0.3
gate_open = 4 * pulse_sigma  # time after pulse centre
gate_length = 2.0
gate_close = gate_open + gate_length
attempts_per_s = 1e5
prep_error = 0.002
mismatch = 0.10              # efficiencies eta*(1 +/- mismatch)
path_rms_nm = 30.0
stray_rate_per_s = 50.0
detuning_mhz = 20.0          # rms difference of emitter frequencies
spin_splitting_ghz = 4.0     # optical splitting of B and D transitions
temperature_k = 1.5
level_gap_ev = 0.0018        # to next bound-exciton level
relaxation_per_ns = 10.0     # downward phonon rate from that level

decay = 1 / lifetime
accepted = np.exp(-decay * gate_open) - np.exp(-decay * gate_close)
eta = collection * accepted
stray = stray_rate_per_s * gate_length * 1e-9
phase_rms = (photon_energy_ev * const.e * path_rms_nm * 1e-9
             / (const.hbar * const.c))
detuning = 2 * np.pi * detuning_mhz * 1e-3
nodes, weights = np.polynomial.hermite_e.hermegauss(24)
weights = weights / np.sqrt(2 * np.pi)


# ---------- low-efficiency formula with imperfections ----------
def model_fidelity(q=0.0, contrast=1.0, noise=0.0):
    bright = (1 - q) * alpha + q * (1 - alpha)
    coherence_sq = (1 - 2 * q) ** 2 * alpha * (1 - alpha)
    odd = bright * (1 - bright)
    signal = eta * (odd + coherence_sq * contrast) / 2
    return (signal + noise * odd) / (eta * bright + noise)


def circuit_fidelity(q, m, phase_sigma, noise):
    """Average the full circuit over preparation errors and random phase."""
    good = pure_node(alpha)
    bad = (good[1], -good[0])
    rho = np.zeros((4, 4), complex)
    for x, w in zip(nodes, weights):
        for w1, n1 in ((1 - q, good), (q, bad)):
            for w2, n2 in ((1 - q, good), (q, bad)):
                if w1 * w2 > 0:
                    rho += w * w1 * w2 * herald(
                        n1, n2, eta * (1 + m), eta * (1 - m),
                        phase=phase_sigma * x, stray=noise)
    return bell_fidelity(rho)


phase_contrast = np.exp(-phase_rms ** 2 / 2)
mismatch_contrast = np.sqrt(1 - mismatch ** 2)
cases = {
    "preparation error": (prep_error, 0, 0, 0),
    "unequal efficiency": (0, mismatch, 0, 0),
    "path noise": (0, 0, phase_rms, 0),
    "stray clicks": (0, 0, 0, stray),
    "these four together": (prep_error, mismatch, phase_rms, stray),
}
case_results = {}
for name, (q, m, ph, noise) in cases.items():
    value = model_fidelity(q, np.exp(-ph ** 2 / 2) * np.sqrt(1 - m ** 2), noise)
    # the formula omits terms of order alpha*eta, here about 1e-5
    assert abs(value - circuit_fidelity(q, m, ph, noise)) < 2e-5, name
    case_results[name] = value


# ---------- random detuning and time gate ----------
def gate_contrast(rms, start, stop):
    upper = min(stop, start + 12 / rms)
    top = quad(lambda t: decay * np.exp(-decay * t - (rms * t) ** 2 / 2),
               start, upper, epsabs=1e-13)[0]
    return top / (np.exp(-decay * start) - np.exp(-decay * stop))


def time_bin_fidelity(rms, bins=40):
    """Remove one photon at the click port from explicit time-bin photons."""
    edges = np.concatenate(([0], np.linspace(gate_open, gate_close, bins + 1)))
    survival = np.append(np.exp(-decay * edges), 0.0)
    u = np.sqrt(survival[:-1] - survival[1:])
    times = np.append((edges[:-1] + edges[1:]) / 2, gate_close)
    n = len(u)
    b, d = pure_node(alpha)
    rho = np.zeros((4, 4), complex)
    for x, w in zip(nodes, weights):
        v = u * np.exp(-1j * rms * x * times)
        for k in range(1, bins + 1):
            left = np.zeros((4, 1 + 2 * n), complex)  # vacuum, arm 1, arm 2
            left[0, 1:1 + n] = b * b * v[k] * u
            left[0, 1 + n:] = b * b * u[k] * v
            left[1, 0] = b * d * u[k]
            left[2, 0] = b * d * v[k]
            rho += w * left @ left.conj().T / 2
    return bell_fidelity(rho)


contrast_gate = gate_contrast(detuning, gate_open, gate_close)
contrast_long = gate_contrast(detuning, gate_open, 40 * lifetime)
contrast_wide = gate_contrast(10 * detuning, gate_open, gate_close)
for rms, contrast in ((detuning, contrast_gate), (10 * detuning, contrast_wide)):
    # finite width of the time bins limits the agreement
    assert abs(time_bin_fidelity(rms) - model_fidelity(contrast=contrast)) < 2e-4

# ---------- excitation pulse: Gaussian, total area pi ----------
pulse_norm = erf(4 / np.sqrt(2))


def rabi(t):
    return (np.pi / (pulse_norm * pulse_sigma * np.sqrt(2 * np.pi))
            * np.exp(-t ** 2 / (2 * pulse_sigma ** 2)))


def pulse_angle(t):
    return np.pi / 2 * (1 + erf(t / (pulse_sigma * np.sqrt(2))) / pulse_norm)


def excited_amplitude(offset, steps=2400):
    """Excited-state amplitude at pulse end, from midpoint propagation.

    Spontaneous decay is left out. For the far-detuned dark state it matters:
    with the 200 ns lifetime the click ratio is about 2e-6, not 5e-8.
    """
    dt = 2 * gate_open / steps
    state = np.array([1.0, 0.0], complex)
    for t in -gate_open + dt * (np.arange(steps) + 0.5):
        omega = rabi(t)
        root = np.sqrt(omega ** 2 + offset ** 2)
        traceless = np.array([[-offset, omega], [omega, offset]]) / root
        step = (np.cos(root * dt / 2) * np.eye(2)
                - 1j * np.sin(root * dt / 2) * traceless)
        state = np.exp(-1j * offset * dt / 2) * (step @ state)
    return state[1]


resonant = excited_amplitude(0.0)
assert abs(abs(resonant) ** 2 - 1) < 1e-6
phase_shift = np.angle(excited_amplitude(detuning) / resonant)
assert abs(phase_shift + detuning * gate_open) < 1e-3  # clock starts at centre
dark_excitation = abs(excited_amplitude(2 * np.pi * spin_splitting_ghz)) ** 2
dark_click_ratio = dark_excitation * (1 - alpha) / alpha


def counted_emission(t, y):
    """Bloch equations for zero (first three) and one emitted photon."""
    g0, e0, y0, g1, e1, y1 = y
    om = rabi(t)
    return [-om * y0, om * y0 - decay * e0,
            om * (g0 - e0) / 2 - decay * y0 / 2,
            -om * y1 + decay * e0, om * y1 - decay * e1,
            om * (g1 - e1) / 2 - decay * y1 / 2]


end = solve_ivp(counted_emission, (-gate_open, gate_open), [1, 0, 0, 0, 0, 0],
                rtol=1e-9, atol=1e-12, max_step=0.02).y[:, -1]
double = end[4] / (end[1] + end[4])
double_formula = decay / 4 * quad(lambda t: np.sin(pulse_angle(t)) ** 2,
                                  -gate_open, gate_open)[0]
assert abs(double / double_formula - 1) < 0.02  # next order in decay*duration

# ---------- thermal excitation during the optical lifetime used ----------
boltzmann = np.exp(-level_gap_ev * const.e / (const.k * temperature_k))
thermal = relaxation_per_ns * boltzmann * gate_close

# ---------- example results ----------
ideal_rho = herald(pure_node(alpha), pure_node(alpha), eta, eta)
ideal = bell_fidelity(ideal_rho)
herald_probability = 1 - (1 - alpha * eta) ** 2
total_contrast = (contrast_gate * phase_contrast * mismatch_contrast
                  * (1 - double))
combined = model_fidelity(prep_error, total_contrast, stray)

print("INPUTS (rough or chosen)")
print(f"bright population alpha: {alpha:.2f}")
print(f"photon energy: {photon_energy_ev:.3f} eV")
print(f"excited-state lifetime: {lifetime:.0f} ns")
print(f"detection probability without gate: {collection:.3f}")
print(f"pulse standard deviation: {pulse_sigma:.1f} ns")
print(f"gate opens after pulse centre: {gate_open:.1f} ns")
print(f"gate length: {gate_length:.1f} ns")
print(f"attempt rate: {attempts_per_s:.0f} per s")
print(f"preparation error q: {prep_error:.3f}")
print(f"efficiency mismatch m: {mismatch:.2f}")
print(f"rms optical path noise: {path_rms_nm:.0f} nm")
print(f"stray click rate per detector: {stray_rate_per_s:.0f} per s")
print(f"rms emitter detuning: {detuning_mhz:.0f} MHz")
print(f"optical splitting of B and D lines: {spin_splitting_ghz:.1f} GHz")
print(f"temperature: {temperature_k:.1f} K")
print(f"gap to next excited level: {level_gap_ev:.4f} eV")
print(f"phonon relaxation rate: {relaxation_per_ns:.0f} per ns")
print("IDEAL PROTOCOL")
print(f"fraction of photons inside gate: {accepted:.5f}")
print(f"total efficiency eta: {eta:.3e}")
print(f"click weight of Bell part, one port: {alpha*(1-alpha)*eta:.3e}")
print(f"click weight of BB, one port: {alpha**2*(eta-eta**2/2):.3e}")
print(f"circuit fidelity: {ideal:.6f}")
print(f"limit 1-alpha: {1-alpha:.6f}")
print(f"fidelity excess from finite eta: {ideal-(1-alpha):.2e}")
print(f"herald probability, both ports: {herald_probability:.3e}")
print(f"herald rate: {herald_probability*attempts_per_s:.2f} per s")
for a in (0.1, 0.2, 0.5):
    f = bell_fidelity(herald(pure_node(a), pure_node(a), eta, eta))
    print(f"circuit fidelity at alpha={a:.1f}, same eta: {f:.5f}")
half = pure_node(0.5)
f_threshold = bell_fidelity(herald(half, half, 1.0, 1.0))
f_resolving = bell_fidelity(herald(half, half, 1.0, 1.0, resolving=True))
print(f"alpha=0.5, eta=1, threshold detectors: {f_threshold:.4f}")
print(f"alpha=0.5, eta=1, number-resolving: {f_resolving:.4f}")
print("NEGLECTED EFFECTS (fidelity with this effect alone)")
for name, value in case_results.items():
    print(f"{name}: {value:.4f}")
print(f"detuning with gate: {model_fidelity(contrast=contrast_gate):.4f}")
print(f"double emission: {model_fidelity(contrast=1-double):.4f}")
print("SUPPORTING VALUES")
print(f"rms optical phase: {phase_rms:.4f} rad")
print(f"stray click probability per gate: {stray:.2e}")
print(f"stray-to-signal click ratio: {stray/(alpha*eta):.4f}")
print(f"contrast left by detuning with gate: {contrast_gate:.4f}")
print(f"double-emission probability: {double:.2e}")
print(f"dark-state to bright-state click ratio, no decay during pulse: {dark_click_ratio:.1e}")
print(f"thermal excitation probability: {thermal:.1e}")
print(f"fidelity, detuning, no gate end: "
      f"{model_fidelity(contrast=contrast_long):.4f}")
print(f"fidelity, ten times detuning, gated, instant pulse at centre: "
      f"{model_fidelity(contrast=contrast_wide):.4f}")
print(f"fidelity with all sized optical and preparation errors: {combined:.4f}")
print("checks complete")
```

Printed output:

```
INPUTS (rough or chosen)
bright population alpha: 0.05
photon energy: 0.935 eV
excited-state lifetime: 200 ns
detection probability without gate: 0.020
pulse standard deviation: 0.3 ns
gate opens after pulse centre: 1.2 ns
gate length: 2.0 ns
attempt rate: 100000 per s
preparation error q: 0.002
efficiency mismatch m: 0.10
rms optical path noise: 30 nm
stray click rate per detector: 50 per s
rms emitter detuning: 20 MHz
optical splitting of B and D lines: 4.0 GHz
temperature: 1.5 K
gap to next excited level: 0.0018 eV
phonon relaxation rate: 10 per ns
IDEAL PROTOCOL
fraction of photons inside gate: 0.00989
total efficiency eta: 1.978e-04
click weight of Bell part, one port: 9.396e-06
click weight of BB, one port: 4.945e-07
circuit fidelity: 0.950005
limit 1-alpha: 0.950000
fidelity excess from finite eta: 4.70e-06
herald probability, both ports: 1.978e-05
herald rate: 1.98 per s
circuit fidelity at alpha=0.1, same eta: 0.90001
circuit fidelity at alpha=0.2, same eta: 0.80002
circuit fidelity at alpha=0.5, same eta: 0.50002
alpha=0.5, eta=1, threshold detectors: 0.6667
alpha=0.5, eta=1, number-resolving: 1.0000
NEGLECTED EFFECTS (fidelity with this effect alone)
preparation error: 0.9289
unequal efficiency: 0.9476
path noise: 0.9452
stray clicks: 0.9410
these four together: 0.9137
detuning with gate: 0.9311
double emission: 0.9497
SUPPORTING VALUES
rms optical phase: 0.1421 rad
stray click probability per gate: 1.00e-07
stray-to-signal click ratio: 0.0101
contrast left by detuning with gate: 0.9602
double-emission probability: 5.46e-04
dark-state to bright-state click ratio, no decay during pulse: 4.6e-08
thermal excitation probability: 2.9e-05
fidelity, detuning, no gate end: 0.4952
fidelity, ten times detuning, gated, instant pulse at centre: 0.5063
fidelity with all sized optical and preparation errors: 0.8958
checks complete
```
